# Idempotent One-Particle Density Matrices and Single Slater Determinants: a numerical check

The molecular numbers use the small basis 6-31G, so they illustrate the point and are not converged values. At a twist of 90 degrees the printed E(RHF) belongs to a polarized RHF solution with a dipole moment. An RHF solution without a dipole lies lower, at -77.82527 hartree, so the printed difference from CASSCF at that angle overstates the RHF error.

```python
"""
Result under test: a normalized N-electron state is one Slater determinant
if and only if its one-particle density matrix gamma is idempotent.
  gamma[p,q] = <a^dagger_q a_p>, in orthonormal spin orbitals
  n_i        = natural occupations (eigenvalues of gamma), 0 <= n_i <= 1
  d          = tr(gamma - gamma^2), the idempotency defect
  h          = sum of (1 - n_i) over the N largest occupations
  w          = weight in the state of the determinant built from the N
               most occupied natural orbitals
Quantitative form: 1-w <= h <= N(1-w), h <= d <= 2h, d/(2N) <= 1-w <= d.
Example: twisted ethylene, RHF and singlet CASSCF(2,2), basis 6-31G.
"""
from functools import reduce
from itertools import combinations
import numpy as np
import sympy as sp
from scipy.optimize import minimize
from pyscf import gto, scf, mcscf, fci

rng = np.random.default_rng(7)
M, N = 6, 3

# ---------- Fock space of M spin orbitals (Jordan-Wigner matrices) ----------
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])
ann = [reduce(np.kron, [parity] * p + [lower] + [np.eye(2)] * (M - p - 1))
       for p in range(M)]
for p in range(M):
    for q in range(M):
        anti = ann[p] @ ann[q].T + ann[q].T @ ann[p]
        assert np.allclose(anti, (p == q) * np.eye(2**M))

vacuum = np.zeros(2**M)
vacuum[0] = 1.0
strings = list(combinations(range(M), N))
sector = np.array([ann[i].T @ ann[j].T @ ann[k].T @ vacuum
                   for i, j, k in strings]).T
dim = len(strings)
# hop[q,p] is a^dagger_q a_p restricted to the N-electron space
hop = np.array([[sector.T @ ann[q].T @ ann[p] @ sector for p in range(M)]
                for q in range(M)])
hop_flat = hop.reshape(M * M, dim * dim)


def random_complex(*shape):
    return rng.normal(size=shape) + 1j * rng.normal(size=shape)


def random_state():
    psi = random_complex(dim)
    return psi / np.linalg.norm(psi)


def density_operator(psi):
    return np.outer(psi, psi.conj())


def one_matrix(rho):
    return (hop_flat @ rho.T.ravel()).reshape(M, M).T


def slater(orbitals):
    """Coefficients of a determinant: the N x N minors of its orbitals."""
    return np.array([np.linalg.det(orbitals[list(s), :]) for s in strings])


def measures(rho):
    """Return d, h and 1-w for a pure or mixed N-electron state."""
    gamma = one_matrix(rho)
    occ, nat = np.linalg.eigh(gamma)
    assert occ.min() > -1e-12 and occ.max() < 1 + 1e-12
    assert abs(np.trace(gamma) - N) < 1e-12
    phi = slater(nat[:, -N:])
    d = np.trace(gamma - gamma @ gamma).real
    h = np.sum(1 - occ[-N:])
    return d, h, 1 - (phi.conj() @ rho @ phi).real


# ---------- bounds on occupations as norms of vectors ----------
for _ in range(20):
    psi = random_state()
    f = random_complex(M)
    f /= np.linalg.norm(f)
    full = sector @ psi
    removed = sum(f[p].conj() * ann[p] @ full for p in range(M))
    added = sum(f[p] * ann[p].T @ full for p in range(M))
    expectation = (f.conj() @ one_matrix(density_operator(psi)) @ f).real
    assert abs(expectation - np.linalg.norm(removed)**2) < 1e-12
    assert abs(1 - expectation - np.linalg.norm(added)**2) < 1e-12

# ---------- determinants give projectors; number-operator product ----------
for _ in range(20):
    orbitals = np.linalg.qr(random_complex(M, N))[0]
    phi = slater(orbitals)
    gamma = one_matrix(density_operator(phi))
    assert np.allclose(gamma, orbitals @ orbitals.conj().T, atol=1e-12)
    assert np.allclose(gamma @ gamma, gamma, atol=1e-12)
    numbers = [np.einsum('q,p,qpij->ij', orbitals[:, i],
                         orbitals[:, i].conj(), hop) for i in range(N)]
    assert np.allclose(reduce(np.matmul, numbers), density_operator(phi),
                       atol=1e-12)

# ---------- inequalities for pure, nearly determinantal, mixed states -------
eps = 1e-11
for trial in range(300):
    if trial % 3 == 0:
        rho = density_operator(random_state())
    elif trial % 3 == 1:
        phi = slater(np.linalg.qr(random_complex(M, N))[0])
        psi = phi + 10**rng.uniform(-3, 0) * random_state()
        rho = density_operator(psi / np.linalg.norm(psi))
    else:
        share = rng.uniform()
        rho = (share * density_operator(random_state())
               + (1 - share) * density_operator(random_state()))
    d, h, loss = measures(rho)
    assert loss <= h + eps and h <= N * loss + eps
    assert h <= d + eps and d <= 2 * h + eps
    assert d / (2 * N) <= loss + eps and loss <= d + eps

# ---------- converse: search for idempotency among general states ----------
def state_from_reals(x):
    psi = x[:dim] + 1j * x[dim:]
    return psi / np.linalg.norm(psi)


def defect(x):
    gamma = one_matrix(density_operator(state_from_reals(x)))
    return N - np.sum(np.abs(gamma)**2)


starts = 6
start_defects, end_defects, end_losses = [], [], []
for _ in range(starts):
    x0 = rng.normal(size=2 * dim)
    found = minimize(defect, x0, method='BFGS', options={'gtol': 1e-6})
    d, h, loss = measures(density_operator(state_from_reals(found.x)))
    start_defects.append(defect(x0))
    end_defects.append(abs(d))
    end_losses.append(abs(loss))
assert min(start_defects) > 0.1
assert max(end_defects) < 1e-8 and max(end_losses) < 1e-8

print("Model: spin orbitals M =", M, ", electrons N =", N)
d, h, loss = measures(density_operator(random_state()))
print(f"Random state: d = {d:.4f}, h = {h:.4f}, 1-w = {loss:.4f}")
print(f"Random state: lower bound d/(2N) = {d / (2 * N):.4f}")
print("Minimizations of d from random states:", starts)
print(f"Smallest starting d = {min(start_defects):.4f}")
print(f"Largest final d = {max(end_defects):.1e}")
print(f"Largest final 1-w = {max(end_losses):.1e}")

# ---------- bosons: unit occupations do not fix a product state ----------
levels = 4
boson = np.diag(np.sqrt(np.arange(1.0, levels)), 1)
b_ops = [reduce(np.kron, [boson if k == m else np.eye(levels)
                          for k in range(3)]) for m in range(3)]
b_vac = np.zeros(levels**3)
b_vac[0] = 1.0
b_state = sum(b.T @ b.T @ b.T @ b_vac for b in b_ops)
b_state /= np.linalg.norm(b_state)
b_gamma = np.array([[b_state @ b_ops[q].T @ b_ops[p] @ b_state
                     for q in range(3)] for p in range(3)])
assert np.allclose(b_gamma, np.eye(3))
x, y, z = sp.symbols('x y z')
cubic = x**3 + y**3 + z**3
singular = sp.solve([sp.diff(cubic, v) for v in (x, y, z)], [x, y, z],
                    dict=True)
assert singular and all(s.get(v) == 0 for s in singular for v in (x, y, z))
print("Boson state occupations:",
      " ".join(f"{v:.4f}" for v in np.linalg.eigvalsh(b_gamma)))

# ---------- ethylene twisted about the C-C bond ----------
r_cc, r_ch, angle_hcc = 1.34, 1.09, 121.0      # chosen rigid geometry


def ethylene(twist, unpaired=0):
    bend = np.radians(angle_hcc)
    height = r_cc / 2 - r_ch * np.cos(bend)
    side = r_ch * np.sin(bend)
    atoms = [('C', (0, 0, r_cc / 2)), ('C', (0, 0, -r_cc / 2))]
    for sign, turn in ((1, 0.0), (-1, np.radians(twist))):
        for s in (1, -1):
            atoms.append(('H', (s * side * np.cos(turn),
                                s * side * np.sin(turn), sign * height)))
    return gto.M(atom=atoms, basis='6-31g', unit='Angstrom',
                 spin=unpaired, verbose=0)


def overlap_root(mol):
    s_val, s_vec = np.linalg.eigh(mol.intor('int1e_ovlp'))
    return (s_vec * np.sqrt(s_val)) @ s_vec.T


def spin_defect(root, dm_up, dm_down):
    total = 0.0
    for dm in (dm_up, dm_down):
        g = root @ dm @ root
        total += np.trace(g - g @ g)
    return total


print(f"C2H4: C-C {r_cc:.2f} angstrom, C-H {r_ch:.2f} angstrom, "
      f"H-C-C {angle_hcc:.0f} degrees")
electrons = ethylene(0).nelectron
pairs = electrons // 2
print("C2H4 electrons:", electrons, "; basis functions:", ethylene(0).nao)

strong_occupations = []
for twist in (0, 30, 60, 80, 90):
    mol = ethylene(twist)
    root = overlap_root(mol)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    half = mf.make_rdm1() / 2
    d_rhf = spin_defect(root, half, half)
    assert abs(d_rhf) < 1e-9

    mc = mcscf.CASSCF(mf, 2, 2)
    mc.fcisolver = fci.solver(mol, singlet=True)
    mc.conv_tol = 1e-9
    mc.kernel()
    assert mc.converged and mc.e_tot < mf.e_tot
    dm_up, dm_down = mc.make_rdm1s()
    assert np.allclose(dm_up, dm_down, atol=1e-8)
    occ, nat = np.linalg.eigh(root @ dm_up @ root)
    n_strong, n_weak = occ[-pairs], occ[-pairs - 1]
    d_cas = spin_defect(root, dm_up, dm_down)
    h_cas = 2 * np.sum(1 - occ[-pairs:])
    assert abs(d_cas - 4 * n_strong * (1 - n_strong)) < 1e-7
    strong_occupations.append(n_strong)
    print(f"Twist {twist} deg: E(RHF) = {mf.e_tot:.5f} hartree, "
          f"E(CASSCF) = {mc.e_tot:.5f} hartree")
    print(f"  per-spin occupations {n_strong:.4f} and {n_weak:.4f}")
    print(f"  d(RHF) = {abs(d_rhf):.4f}, d(CASSCF) = {d_cas:.4f}, "
          f"h(CASSCF) = {h_cas:.4f}")
    if twist < 90:
        # weight from overlaps between determinants, not from occupations
        core = mc.mo_coeff[:, :mc.ncore]
        one_spin = []
        for k in range(2):
            active = mc.mo_coeff[:, mc.ncore + k:mc.ncore + k + 1]
            occupied = root @ np.hstack([core, active])
            one_spin.append(np.linalg.det(nat[:, -pairs:].T @ occupied))
        one_spin = np.array(one_spin)
        weight = (one_spin @ np.asarray(mc.ci).reshape(2, 2) @ one_spin)**2
        assert abs(weight - n_strong) < 1e-6
        assert d_cas / (2 * electrons) <= 1 - weight <= d_cas
        print(f"  w = {weight:.4f}, 1-w = {1 - weight:.4f}, "
              f"d/(2N) = {d_cas / (2 * electrons):.4f}")

assert np.all(np.diff(strong_occupations) < 0)
assert abs(strong_occupations[-1] - 0.5) < 1e-3
singlet_summed = np.linalg.eigvalsh(root @ (dm_up + dm_down) @ root)

# ---------- triplet determinant at 90 degrees ----------
triplet = ethylene(90, unpaired=2)
root_t = overlap_root(triplet)
ro = scf.ROHF(triplet)
ro.conv_tol = 1e-10
ro.kernel()
assert ro.converged
t_up, t_down = np.asarray(ro.make_rdm1())
d_triplet = spin_defect(root_t, t_up, t_down)
triplet_summed = np.linalg.eigvalsh(root_t @ (t_up + t_down) @ root_t)
assert abs(d_triplet) < 1e-9 and d_cas > 0.99
assert np.allclose(singlet_summed, triplet_summed, atol=2e-3)
window = slice(-pairs - 2, -pairs + 2)
print(f"Triplet ROHF at 90 deg: E = {ro.e_tot:.5f} hartree, "
      f"d = {abs(d_triplet):.4f}")
print("Spin-summed occupations near the gap, triplet ROHF:",
      " ".join(f"{abs(v):.3f}" for v in triplet_summed[window]))
print("Spin-summed occupations near the gap, singlet CASSCF:",
      " ".join(f"{abs(v):.3f}" for v in singlet_summed[window]))

print("every check passed")
```

Output:

```
Model: spin orbitals M = 6 , electrons N = 3
Random state: d = 0.8573, h = 0.5480, 1-w = 0.2719
Random state: lower bound d/(2N) = 0.1429
Minimizations of d from random states: 6
Smallest starting d = 0.9424
Largest final d = 1.0e-11
Largest final 1-w = 1.9e-12
Boson state occupations: 1.0000 1.0000 1.0000
C2H4: C-C 1.34 angstrom, C-H 1.09 angstrom, H-C-C 121 degrees
C2H4 electrons: 16 ; basis functions: 26
Twist 0 deg: E(RHF) = -78.00314 hartree, E(CASSCF) = -78.03428 hartree
  per-spin occupations 0.9510 and 0.0490
  d(RHF) = 0.0000, d(CASSCF) = 0.1864, h(CASSCF) = 0.0980
  w = 0.9510, 1-w = 0.0490, d/(2N) = 0.0058
Twist 30 deg: E(RHF) = -77.98276 hartree, E(CASSCF) = -78.01591 hartree
  per-spin occupations 0.9428 and 0.0572
  d(RHF) = 0.0000, d(CASSCF) = 0.2159, h(CASSCF) = 0.1145
  w = 0.9428, 1-w = 0.0572, d/(2N) = 0.0067
Twist 60 deg: E(RHF) = -77.92243 hartree, E(CASSCF) = -77.96465 hartree
  per-spin occupations 0.8941 and 0.1059
  d(RHF) = 0.0000, d(CASSCF) = 0.3786, h(CASSCF) = 0.2117
  w = 0.8941, 1-w = 0.1059, d/(2N) = 0.0118
Twist 80 deg: E(RHF) = -77.86141 hartree, E(CASSCF) = -77.92546 hartree
  per-spin occupations 0.7205 and 0.2795
  d(RHF) = 0.0000, d(CASSCF) = 0.8054, h(CASSCF) = 0.5589
  w = 0.7205, 1-w = 0.2795, d/(2N) = 0.0252
Twist 90 deg: E(RHF) = -77.79075 hartree, E(CASSCF) = -77.91762 hartree
  per-spin occupations 0.5000 and 0.5000
  d(RHF) = 0.0000, d(CASSCF) = 1.0000, h(CASSCF) = 1.0000
Triplet ROHF at 90 deg: E = -77.92017 hartree, d = 0.0000
Spin-summed occupations near the gap, triplet ROHF: 0.000 1.000 1.000 2.000
Spin-summed occupations near the gap, singlet CASSCF: 0.000 1.000 1.000 2.000
every check passed
```
